# When the DFT+U+V energy correction depends only on U−V: a program that tests the result

```python
# DFT+U+V, two sites, one orthonormal orbital each. n = per-spin matrix n_IJ=<c+_J c_I>.
# E_c = sum_spin [ sum_I U/2 n_II(1-n_II) - V/2 sum_{I!=J} n_IJ n_JI ].
# Claim: n^2=n gives n_II(1-n_II)=|n_12|^2 and E_c=(U-V) sum_spin |n_12|^2;
# orbitals depend on W=U-V only, gap = 2t/sin(theta)+V for h=[[-D/2,-t],[-t,D/2]],
# occupied orbital (cos(theta/2), sin(theta/2)). Failure cases are tested as well.
import numpy as np, sympy as sp
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
HARTREE = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
X = np.array([[0., 1.], [1., 0.]])

def unitary(m):
    return np.linalg.qr(rng.normal(size=(m, m)) + 1j*rng.normal(size=(m, m)))[0]
def ec(n, U, Vmat):  # one spin channel, from the definition
    d = np.diag(n).real
    return np.sum(np.asarray(U)/2*d*(1-d)) - 0.5*np.sum(Vmat*n*n.T).real
def pot(n, U, V):
    return np.diag(np.asarray(U)*(0.5-np.diag(n))) - V*X*n
def nth(th):
    u = np.array([np.cos(th/2), np.sin(th/2)]); return np.outer(u, u)

# Fock space, modes (1up, 2up, 1dn, 2dn), Jordan-Wigner
a, Z, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
c = []
for k in range(4):
    m = np.eye(1)
    for j in range(4):
        m = np.kron(m, Z if j < k else a if j == k else I2)
    c.append(m)
num = [x.T@x for x in c]; Id = np.eye(16); Nop = sum(num)
def hint(U1, U2, V):
    return U1*num[0]@num[2] + U2*num[1]@num[3] + V*(num[0]+num[2])@(num[1]+num[3])
assert np.allclose(hint(2.3, 2.3, 2.3), 2.3*Nop@(Nop-Id)/2)
def fock(C, f, U1, U2, V):  # <H_int> minus double counting, and n
    rho = Id.astype(complex)
    for k in range(4):
        dd = sum(C[i, k]*c[i].T for i in range(4)); nk = dd@dd.conj().T
        rho = rho@(f[k]*nk + (1-f[k])*(Id-nk))
    n = np.array([[np.trace(rho@c[j].T@c[i]) for j in range(4)] for i in range(4)])
    N1, N2 = (n[0, 0]+n[2, 2]).real, (n[1, 1]+n[3, 3]).real
    dc = U1/2*N1*(N1-1) + U2/2*N2*(N2-1) + V*N1*N2
    return np.trace(rho@hint(U1, U2, V)).real - dc, n
for trial in range(40):
    U1, U2, V = rng.uniform(0.5, 6, 3)
    C = np.zeros((4, 4), complex); C[:2, :2] = unitary(2); C[2:, 2:] = unitary(2)
    f = rng.integers(0, 2, 4).astype(float)           # collinear determinant
    E, n = fock(C, f, U1, U2, V); bl = [n[:2, :2], n[2:, 2:]]
    for b in bl:
        for i in (0, 1):
            assert abs(b[i, i]*(1-b[i, i]) - abs(b[0, 1])**2) < 1e-12
        assert abs(b[0, 1]*(np.trace(b)-1)) < 1e-12
    assert abs(E - ((U1+U2)/2-V)*sum(abs(b[0, 1])**2 for b in bl)) < 1e-11
    f = rng.uniform(0, 1, 4)                          # fractional occupations
    E, n = fock(C, f, U1, U2, V)
    assert abs(E - ec(n[:2, :2], [U1, U2], V*X) - ec(n[2:, 2:], [U1, U2], V*X)) < 1e-11
    E, n = fock(C, f, U1, U1, V)
    off = abs(n[0, 1])**2 + abs(n[2, 3])**2
    assert abs(E - (U1-V)*off - U1/2*np.sum(f*(1-f))) < 1e-11
    E, n = fock(unitary(4), rng.integers(0, 2, 4).astype(float), U1, U2, V)  # noncollinear
    n12 = n[np.ix_([0, 2], [1, 3])]
    assert abs(E - ((U1+U2)/2-V)*np.sum(abs(n12)**2)) < 1e-11
    # leakage out of the two-orbital space
    Q = unitary(5)[:, :2]; rho = Q@Q.conj().T; n = rho[:2, :2]
    assert np.allclose(n-n@n, rho[:2, 2:]@rho[2:, :2], atol=1e-12)
    assert (n[0, 0]*(1-n[0, 0])).real - abs(n[0, 1])**2 > 1e-6
    # potential by central difference (exact for a quadratic form)
    d = rng.normal(size=(2, 2)) + 1j*rng.normal(size=(2, 2)); d = d + d.conj().T
    fd = (ec(n+1e-3*d, U1, V*X) - ec(n-1e-3*d, U1, V*X))/2e-3
    assert abs(fd - np.trace(pot(n, U1, V)@d).real) < 1e-9
    split = (U1-V)*np.diag(0.5-np.diag(n)) + V*(I2/2-n)
    assert abs(fd - np.trace(split@d).real) < 1e-9

# symbolic energy and stationarity condition from the definition
th, Us, Vs, ts, Ds = sp.symbols('th U V t D', real=True)
u = sp.Matrix([sp.cos(th/2), sp.sin(th/2)]); ns = u*u.T
Es = (sp.Matrix([[-Ds/2, -ts], [-ts, Ds/2]])*ns).trace() \
    + Us/2*(ns[0, 0]*(1-ns[0, 0]) + ns[1, 1]*(1-ns[1, 1])) - Vs*ns[0, 1]*ns[1, 0]
zero = lambda e: sp.simplify(sp.expand(e.rewrite(sp.exp))) == 0
assert zero(Es + Ds/2*sp.cos(th) + ts*sp.sin(th) - (Us-Vs)/4*sp.sin(th)**2)
assert zero(2*sp.diff(Es, th) - (Ds*sp.sin(th) + (Us-Vs)*sp.sin(th)*sp.cos(th) - 2*ts*sp.cos(th)))

def run_scf(h, U, V):
    n = nth(0.3)
    for it in range(20000):
        e, w = np.linalg.eigh(h + pot(n, U, V)); new = np.outer(w[:, 0], w[:, 0])
        if abs(new-n).max() < 1e-14: break
        n = new
    assert abs(new-n).max() < 1e-12
    return new, e, w

t, D = 2.0, 2.0
h = np.array([[-D/2, -t], [-t, D/2]])
print(f"dimer: t = {t:.1f} eV, Delta = {D:.1f} eV, 2 electrons, spin paired")
res = {}
for U, V in [(3., 0.), (4., 1.), (6., 3.), (4., 4.)]:
    W = U-V; n, e, w = run_scf(h, U, V)
    etot = lambda m: np.trace(h@m) + ec(m, U, V*X)
    root = brentq(lambda x: D*np.sin(x)+W*np.sin(x)*np.cos(x)-2*t*np.cos(x), 0, np.pi/2, xtol=1e-14)
    grid = np.linspace(0, 2*np.pi, 721); g0 = grid[np.argmin([etot(nth(x)) for x in grid])]
    mn = minimize_scalar(lambda x: etot(nth(x)), bounds=(g0-0.02, g0+0.02), method='bounded',
                         options={'xatol': 1e-10})
    assert abs(mn.x-root) < 1e-6 and np.allclose(n, nth(root), atol=1e-10)
    assert abs(ec(n, U, V*X) - W/4*np.sin(root)**2) < 1e-10
    lev = t/np.sin(root) + V/2
    assert np.allclose(e, [-lev, lev], atol=1e-10)
    for k in (0, 1):  # Janak derivative
        p = np.outer(w[:, k], w[:, k])
        assert abs((etot(n+1e-4*p)-etot(n-1e-4*p))/2e-4 - [-lev, lev][k]) < 1e-8
    res[U, V] = (n, 2*ec(n, U, V*X), e[1]-e[0], w)
    dg = np.diag(n)
    print(f"U = {U:.0f} eV, V = {V:.0f} eV: theta = {root:.5f} rad, sin(theta) = {np.sin(root):.5f}")
    print(f"  n11 = {n[0,0]:.5f}, n22 = {n[1,1]:.5f}, n12 = {n[0,1]:.5f}")
    print(f"  n11(1-n11) = {n[0,0]*(1-n[0,0]):.5f}, n12^2 = {n[0,1]**2:.5f}")
    print(f"  U term = {U*np.sum(dg*(1-dg)):.5f} eV, V term = {-2*V*n[0,1]**2:.5f} eV")
    print(f"  E_c = {round(res[U,V][1],10)+0.0:.5f} eV, E_total = {2*etot(n):.5f} eV")
    print(f"  levels = {e[0]:.5f}, {e[1]:.5f} eV, gap = {e[1]-e[0]:.5f} eV")
assert np.allclose(res[4., 1.][0], res[6., 3.][0], atol=1e-10)
assert abs(res[6., 3.][2]-res[4., 1.][2]-2) < 1e-9
assert abs(res[4., 4.][1]) < 1e-10 and abs(res[4., 4.][2]-np.hypot(D, 2*t)-4) < 1e-9
assert np.allclose(run_scf(h, [5., 3.], 1.)[0], res[4., 1.][0], atol=1e-10)
print(f"E_c for U-V = 3 eV: {res[4.,1.][1]/HARTREE:.6f} hartree")
print(f"bare gap sqrt(Delta^2+4t^2) = {np.hypot(D, 2*t):.5f} eV")

w = res[4., 1.][3]; nf = w@np.diag([0.9, 0.1])@w.T
eA, eB = 2*ec(nf, 4., X), 2*ec(nf, 6., 3*X)
assert abs(eB-eA-2*(2*0.9*0.1)) < 1e-12
print(f"f = 0.9/0.1: n11(1-n11) = {nf[0,0]*(1-nf[0,0]):.5f}, n12^2 = {nf[0,1]**2:.5f}")
print(f"  E_c(4,1) = {eA:.5f} eV, E_c(6,3) = {eB:.5f} eV, difference = {eB-eA:.5f} eV")

s = 0.5; Phi = np.array([[1, s], [0, np.sqrt(1-s*s)]]); b = Phi.sum(1); b /= np.linalg.norm(b)
no = Phi.T@np.outer(b, b)@Phi
assert np.allclose(no@np.linalg.inv(Phi.T@Phi)@no, no)
assert abs(no[0, 0]*(1-no[0, 0])-(1-s*s)/4) < 1e-12 and abs(no[0, 1]**2-(1+s)**2/4) < 1e-12
print(f"overlap s = {s}: n11(1-n11) = {no[0,0]*(1-no[0,0]):.4f}, n12^2 = {no[0,1]**2:.4f}")

t1 = 1.0; h1 = -t1*X
print(f"symmetric dimer: t = {t1:.1f} eV, Delta = 0 eV")
for V in (1., 3.):
    def curv(U):
        g = lambda x: np.trace(h1@nth(x)) + ec(nth(x), U, V*X)
        return (g(np.pi/2+1e-3) - 2*g(np.pi/2) + g(np.pi/2-1e-3))/1e-6
    Uc = brentq(curv, 0, 20)
    assert abs(Uc-V-2*t1) < 1e-5   # finite-difference error ~ step^2
    assert abs(2*run_scf(h1, V+1.5, V)[0][0, 1]-1) < 1e-9
    sb = 2*run_scf(h1, V+2.5, V)[0][0, 1]
    assert abs(sb-2*t1/2.5) < 1e-9
    print(f"  V = {V:.0f} eV: critical U = {Uc:.4f} eV; U-V = 2.5 eV gives sin(theta) = {sb:.4f}")

R = 1.0
mol = gto.M(atom=[('H', (R*np.cos(k*np.pi/3), R*np.sin(k*np.pi/3), 0)) for k in range(6)],
            basis='sto-3g', unit='Angstrom', verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
assert mf.converged
S = mol.intor('int1e_ovlp'); ev, vec = np.linalg.eigh(S); Sh = vec@np.diag(np.sqrt(ev))@vec.T
P = mf.make_rdm1()/2; nr = Sh@P@Sh; nb = S@P@S
assert np.allclose(nr@nr, nr, atol=1e-9) and np.allclose(nb@np.linalg.solve(S, nb), nb, atol=1e-9)
# the quadrature grid breaks the sixfold symmetry slightly, hence 1e-3
assert np.allclose(nr[0], (1+2*np.cos(np.pi*np.arange(6)/3))/6, atol=1e-3)
assert nr[0, 0]*(1-nr[0, 0]) - nr[0, 1]**2 > 0.1
print(f"H6 ring, side {R:.1f} angstrom, PBE/STO-3G, Loewdin orbitals")
print(f"  n11 = {nr[0,0]:.4f}, n12 = {nr[0,1]:.4f}, |n13| = {abs(nr[0,2]):.4f}, n14 = {nr[0,3]:.4f}")
print(f"  n11(1-n11) = {nr[0,0]*(1-nr[0,0]):.4f}, n12^2 = {nr[0,1]**2:.4f}, n14^2 = {nr[0,3]**2:.4f}")
print(f"  sum_J!=1 n1J^2 = {np.sum(nr[0,1:]**2):.4f}")
fp = np.linalg.eigvalsh(nr[:2, :2])
print(f"  eigenvalues of the 1-2 block = {fp[0]:.4f}, {fp[1]:.4f}")
NN = np.roll(np.eye(6), 1, 0) + np.roll(np.eye(6), -1, 0); ALL = 1-np.eye(6)
for U, V in [(4., 1.), (6., 3.)]:
    e1, e2 = 2*ec(nr, U, V*NN), 2*ec(nr, U, V*ALL)
    assert abs(e1-(1.5*U-4*V/3)) < 1e-3 and abs(e2-1.5*(U-V)) < 1e-3
    print(f"  U = {U:.0f}, V = {V:.0f} eV: E_c neighbours = {e1:.4f} eV, all pairs = {e2:.4f} eV")
print("verified")
```

It prints:

```
dimer: t = 2.0 eV, Delta = 2.0 eV, 2 electrons, spin paired
U = 3 eV, V = 0 eV: theta = 0.76539 rad, sin(theta) = 0.69282
  n11 = 0.86056, n22 = 0.13944, n12 = 0.34641
  n11(1-n11) = 0.12000, n12^2 = 0.12000
  U term = 0.72000 eV, V term = -0.00000 eV
  E_c = 0.72000 eV, E_total = -3.49350 eV
  levels = -2.88675, 2.88675 eV, gap = 5.77350 eV
U = 4 eV, V = 1 eV: theta = 0.76539 rad, sin(theta) = 0.69282
  n11 = 0.86056, n22 = 0.13944, n12 = 0.34641
  n11(1-n11) = 0.12000, n12^2 = 0.12000
  U term = 0.96000 eV, V term = -0.24000 eV
  E_c = 0.72000 eV, E_total = -3.49350 eV
  levels = -3.38675, 3.38675 eV, gap = 6.77350 eV
U = 6 eV, V = 3 eV: theta = 0.76539 rad, sin(theta) = 0.69282
  n11 = 0.86056, n22 = 0.13944, n12 = 0.34641
  n11(1-n11) = 0.12000, n12^2 = 0.12000
  U term = 1.44000 eV, V term = -0.72000 eV
  E_c = 0.72000 eV, E_total = -3.49350 eV
  levels = -4.38675, 4.38675 eV, gap = 8.77350 eV
U = 4 eV, V = 4 eV: theta = 1.10715 rad, sin(theta) = 0.89443
  n11 = 0.72361, n22 = 0.27639, n12 = 0.44721
  n11(1-n11) = 0.20000, n12^2 = 0.20000
  U term = 1.60000 eV, V term = -1.60000 eV
  E_c = 0.00000 eV, E_total = -4.47214 eV
  levels = -4.23607, 4.23607 eV, gap = 8.47214 eV
E_c for U-V = 3 eV: 0.026460 hartree
bare gap sqrt(Delta^2+4t^2) = 4.47214 eV
f = 0.9/0.1: n11(1-n11) = 0.16680, n12^2 = 0.07680
  E_c(4,1) = 1.18080 eV, E_c(6,3) = 1.54080 eV, difference = 0.36000 eV
overlap s = 0.5: n11(1-n11) = 0.1875, n12^2 = 0.5625
symmetric dimer: t = 1.0 eV, Delta = 0 eV
  V = 1 eV: critical U = 3.0000 eV; U-V = 2.5 eV gives sin(theta) = 0.8000
  V = 3 eV: critical U = 5.0000 eV; U-V = 2.5 eV gives sin(theta) = 0.8000
H6 ring, side 1.0 angstrom, PBE/STO-3G, Loewdin orbitals
  n11 = 0.5000, n12 = 0.3333, |n13| = 0.0000, n14 = -0.1667
  n11(1-n11) = 0.2500, n12^2 = 0.1111, n14^2 = 0.0278
  sum_J!=1 n1J^2 = 0.2500
  eigenvalues of the 1-2 block = 0.1667, 0.8333
  U = 4, V = 1 eV: E_c neighbours = 4.6667 eV, all pairs = 4.5000 eV
  U = 6, V = 3 eV: E_c neighbours = 5.0000 eV, all pairs = 4.5000 eV
verified
```
